# Acoustic-Phonon Mobility of an Ultrathin Film with One Occupied Subband, part 2

The problem is how the mobility $\mu_{\rm ac}$ set by acoustic phonons depends on the thickness $L$ of a film with impenetrable walls at $z=0$ and $z=L$. Electrons of charge $-e$ and isotropic mass $m$ move freely in the plane and occupy the lowest subband, with normalized envelope

$$
\psi(z)=\sqrt{\frac2L}\sin\frac{\pi z}{L}.
$$

The in-plane position is $\mathbf R$, and the in-plane energy $E=\hbar^2k^2/2m$ is measured from the subband bottom. The sheet density is $n$, $m_e$ is the free-electron mass and $\epsilon_0$ the vacuum permittivity.

The phonons are bulk longitudinal waves in a volume $V$, with wavevector $\mathbf q=(\mathbf Q,q_z)$ and frequency $\omega=cq$. A displacement $\mathbf u$ shifts the band edge by $U=D\,\nabla\cdot\mathbf u$, so far without screening. Scattering through an angle $\theta$ is treated as elastic, with $Q^2=2k^2(1-\cos\theta)$ and $2N+1\simeq2kT/\hbar\omega$ for phonon occupation $N$. The walls leave $q_z$ free, and the overlap

$$
I(q_z)=\int_0^L\psi^2(z)\,e^{iq_zz}\,dz
$$

enters the rate through the Parseval step

$$
\begin{aligned}
\int\frac{dq_z}{2\pi}|I(q_z)|^2
&=\int dz\int dz'\,\psi^2(z)\psi^2(z')
\int\frac{dq_z}{2\pi}e^{iq_z(z-z')}\\
&=\int dz\int dz'\,\psi^2(z)\psi^2(z')\,\delta(z-z')
=\int_0^L\psi^4\,dz .
\end{aligned}
$$

With relaxation time $\tau$, the result is

$$
\boxed{\;
\mu_{\rm ac}=\frac{e\tau}{m}
=\frac{2e\hbar^3\rho c^2}{3m^2D^2kT}\,L
\;}
$$

The example takes $L=3.0$ nm, $T=300$ K, $m=0.28\,m_e$, $D=7.0$ eV, $\rho=5.9$ g/cm³ and $c=6.8$ km/s, rough values typical of Ga₂O₃, with $kT=25.85$ meV.

The numerical output also lists two earlier checks. One compares the sine with a parabolic envelope $\psi\propto z(L-z)$. The other divides an explicit sum over discrete phonons, at electron energy $1.5kT$ and with Bose occupations, by the elastic formula; its thickness exponent is the fitted power of $L$ in $1/\text{rate}$.

## Where the linear law holds, and what hides it

The film has thickness $L$, electron mass $m$, deformation potential $D$, density $\rho$, sound speed $c$ and temperature $T$. In its lowest hard-wall subband, whose envelope is $\psi$, elastic acoustic scattering gives

$$
\frac1\tau=\frac{mD^2kT}{\hbar^3\rho c^2}\int\psi^4dz,
\qquad
\int\psi^4dz=\frac3{2L},
\qquad
\mu_{\rm ac}=\frac{e\tau}{m}\propto L .
$$

Here $kT$ is the thermal energy, while $k$ alone is a wavenumber. The example has $L=3$ nm, $T=300$ K, $m=0.28\,m_e$ and $\mu_{\rm ac}\simeq3000$ cm²/Vs. The typical out-of-plane phonon wavevector is $q_{\rm rms}=2\pi/(\sqrt3L)$, with energy $0.21kT$.

That energy sets a lower limit on $L$. It grows as $1/L$ and would reach $kT$ near 0.6 nm at 300 K; at fixed $L=3$ nm it would equal $kT$ near 63 K. Well before either point an electron of low energy cannot emit the typical phonon. To estimate the effect, keep the out-of-plane momentum alone in the phonon energy and set $y=\hbar c|q_z|/kT$. The rate relative to the elastic one is then the average over $|I(q_z)|^2$ of

$$
\frac y2\left[N(y)+\{N(y)+1\}\,\Theta(E-ykT)\right],
$$

where $N(y)$ is the Bose occupation and the step function $\Theta$ forbids emission below the subband bottom. Averaging the resulting times with the nondegenerate weight $Ee^{-E/kT}$ raises the mobility by 1% in the example. Full Bose occupation alone would lower it, so the rise comes from the forbidden emission.

Higher subbands set the upper limit. The hard-wall levels are $E_j=j^2E_1$ with $E_1=\hbar^2\pi^2/(2mL^2)$. Here $E_1=0.149$ eV, and the next level lies $3E_1=0.448$ eV above it. Its population relative to the first is $3\times10^{-8}$. The spacing falls to $5kT$ at 5.6 nm.

When more subbands are open, scattering from $i$ to $j$ contains the transform of $\psi_i\psi_j$, and the Parseval step gives

$$
\int_0^L\psi_i^2\psi_j^2dz
=\frac1{L^2}\int_0^L
\left(1-\cos\frac{2\pi iz}{L}\right)
\left(1-\cos\frac{2\pi jz}{L}\right)dz
=\frac1L\left(1+\frac{\delta_{ij}}2\right).
$$

The single cosines integrate to zero, and their product gives $L/2$ when $i=j$ and zero otherwise. If $M$ subbands lie below the total energy, summing over final subbands yields

$$
\frac1{\tau_i}=\frac{mD^2kT}{\hbar^3\rho c^2L}
\left(M+\frac12\right).
$$

One subband returns the factor 3/2. In a thick film, an electron of total wavenumber $k$ has $M$ equal to the integer part of $kL/\pi$. The integer part of a number lies below it by one half on average, so $M+1/2$ averages to $kL/\pi$. The thickness then cancels:

$$
\frac1{\tau_{\rm bulk}}
=\frac{mD^2kT}{\pi\hbar^3\rho c^2}\,k,
\qquad k=\frac{\sqrt{2mE}}{\hbar}.
$$

For nondegenerate electrons in three dimensions, the mobility averages $\tau$ with weight $E^{3/2}e^{-E/kT}$. As $\tau\propto E^{-1/2}$, the average brings in $\Gamma(2)/\Gamma(5/2)=4/(3\sqrt\pi)$, and

$$
\mu_{\rm bulk}
=\frac em\,\frac{\pi\hbar^4\rho c^2}
{\sqrt2\,m^{3/2}D^2(kT)^{3/2}}\,\frac4{3\sqrt\pi}
=\frac{2\sqrt{2\pi}\,e\hbar^4\rho c^2}
{3m^{5/2}D^2(kT)^{3/2}} .
$$

Dividing the film result by this expression leaves

$$
\frac{\mu_{\rm ac}}{\mu_{\rm bulk}}=\frac L{\lambda_T},
\qquad
\lambda_T=\frac{\sqrt{2\pi}\,\hbar}{\sqrt{mkT}} .
$$

The length $\lambda_T$ is the thermal de Broglie wavelength, 8.1 nm here. The linear law belongs to films well below this thickness; at $L=\lambda_T$ it is already too high, the all-subband value being 0.85 of it. With all subbands included and the electrons nondegenerate, the acoustic mobility is 0.97 of the linear value at 6 nm and 0.73 at 10 nm. At 200 nm it is 8171 cm²/Vs, against the bulk 8201 cm²/Vs.

Real barriers are finite, so the electron spreads beyond the film. Assume the same mass on both sides. Measured from the film centre, the state is $B\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside, with $k\tan(kL/2)=\kappa$. Its normalization is

$$
\frac1{B^2}=\frac L2+\frac{\sin kL}{2k}
+\frac{\cos^2(kL/2)}\kappa .
$$

The matching condition gives $\sin kL/(2k)=\cos^2(kL/2)\,\kappa/k^2$ and $\cos^2(kL/2)=k^2/(k^2+\kappa^2)$. The last two terms therefore add to $1/\kappa$, and $B^2=2/(L+2/\kappa)$. The fourth power inside integrates to

$$
\int_{-L/2}^{L/2}\cos^4kz\,dz
=\frac{3L}8+\frac{\sin kL}{2k}+\frac{\sin2kL}{16k}.
$$

For a high barrier $kL=\pi-\phi$ with $\phi\simeq2k/\kappa$. The last two terms become $\phi/(2k)-\phi/(8k)=3/(4\kappa)$, while the tails contribute at higher order in $k/\kappa$. Hence

$$
\int\psi^4dz\simeq\frac{3}{2(L+2/\kappa)} .
$$

The mobility follows $L+2/\kappa$, not $L$ itself. A rough barrier of 2.5 eV gives $1/\kappa=0.24$ nm and an effective thickness of 3.48 nm, hence a factor of 1.16. A numerical solution of the finite well gives the same factor. This assumes that the barrier has the film's elastic and deformation constants.

A gate field matters far less in this film. At a sheet density of $10^{12}$ cm⁻², the field that ends on the whole electron charge is 0.18 MV/cm for a dielectric constant of 10. Applied uniformly across the film, it changes the electron energy by 54 meV from wall to wall and the mobility by less than 0.1%. To first order the field mixes in states odd about the film centre, and the corresponding change $4\int\psi^3\delta\psi\,dz$ vanishes by symmetry. In a thick film under a strong field, the field sets the width of the state and the proportionality fails.

The confinement energy also makes the electron heavier. In the simple two-band relation $E(1+E/E_g)=\hbar^2k^2/2m$, differentiation gives $\hbar^2k/m=(1+2E/E_g)\,dE/dk$, so the mass rises by the factor $1+2E/E_g$. With $E=E_1$ and a rough gap $E_g=4.8$ eV this is 1.06. Because $\mu_{\rm ac}\propto m^{-2}$, the mobility falls to 0.89 of its ideal value if all electrons are given the mass at the subband bottom. Their thermal energy in the plane makes them slightly heavier still and lowers the mobility a little further.

Screening is the largest correction to the acoustic part among those estimated. A slowly varying potential energy $U_{\rm tot}$ of wavevector $Q$ changes the sheet density by $-(\partial n/\partial\zeta)U_{\rm tot}$, where $\zeta$ is the chemical potential. The Coulomb energy of this charge, averaged over the envelope, opposes the original $U$:

$$
U_{\rm tot}=\frac{U}{1+q_sH(Q)/Q},
\qquad
q_s=\frac{e^2}{2\epsilon_0\epsilon_s}
\frac{\partial n}{\partial\zeta},
$$

$$
H(Q)=\int dz\int dz'\,\psi^2(z)\psi^2(z')e^{-Q|z-z'|}.
$$

Here $\epsilon_s$ is the static dielectric constant, taken to be the same outside the film. The rate acquires the factor $(1+q_sH/Q)^{-2}$ inside the angular average with $1-\cos\theta$. At $10^{12}$ cm⁻² the thermal average raises the acoustic mobility by a factor of about 1.6. For the uniform dielectric constant assumed here this is an upper estimate; surroundings with a lower dielectric constant would strengthen the screening. The density response used here holds for $Q$ well below the thermal wavenumber $\sqrt{2mkT}/\hbar$, which is 0.44 nm⁻¹, whereas most of the scattering involves $Q$ comparable with it or larger, where the electrons respond less. With the wavevector-dependent static response of the two-dimensional gas at 300 K, the factor drops to between 1.3 and 1.4.

The other omissions are separate scattering mechanisms, and they matter more. Ga₂O₃ is polar, so its optical phonons carry electric fields. Their coupling $M_p$ can be found from static screening. Exchange of a virtual phonon of energy $\hbar\omega_0$ between two charges gives the interaction $-2|M_p|^2/\hbar\omega_0$, one term for each order of emission and absorption. It must equal the change in the Coulomb interaction when the lattice is allowed to respond:

$$
|M_p|^2=\frac{e^2\hbar\omega_0}{2\epsilon_0Vq^2}
\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).
$$

Here $\epsilon_\infty$ is the dielectric constant without the lattice response. Confinement multiplies this by $|I|^2$, and

$$
\int\frac{dq_z}{2\pi}\frac{|I|^2}{Q^2+q_z^2}=\frac{H(Q)}{2Q}.
$$

An electron at the subband bottom that absorbs one phonon acquires the wavevector $Q_0=\sqrt{2m\omega_0/\hbar}$. Its rate is

$$
\frac1{\tau_p}=\frac m{\hbar^3}\,
\frac{e^2\hbar\omega_0}{2\epsilon_0}
\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)
N_0\,\frac{H(Q_0)}{2Q_0},
$$

where $N_0$ is the optical-phonon occupation. With one effective mode at 44 meV, $\epsilon_\infty=3.6$ and $\epsilon_s=10$, the scale $e\tau_p/m$ is 112 cm²/Vs at 3 nm. It omits emission by faster electrons and is no full transport solution.

Thickness fluctuations $\delta L$ shift the subband by $-(2E_1/L)\delta L$. Let their correlation be $\Delta^2e^{-R^2/\Lambda^2}$, whose two-dimensional transform is $\pi\Delta^2\Lambda^2e^{-Q^2\Lambda^2/4}$. The golden rule gives

$$
\frac1{\tau_r}=\frac m{\hbar^3}
\left(\frac{2E_1}L\right)^2\pi\Delta^2\Lambda^2
\left\langle(1-\cos\theta)e^{-Q^2\Lambda^2/4}\right\rangle_\theta .
$$

As $E_1/L\propto L^{-3}$, the roughness mobility between hard walls varies as $L^6$ at fixed roughness. For $\Delta=0.2$ nm and $\Lambda=2$ nm it is about 780 cm²/Vs at 3 nm and 70 cm²/Vs at 2 nm without screening; screening at $10^{12}$ cm⁻² would raise the 3 nm value to roughly 1000 to 1100 cm²/Vs. At 2 nm a fluctuation of size $\Delta$ shifts the level by more than $2kT$, so the perturbative value there is a rough indication at best. At 3 nm the shift is still about $0.8kT$, and that value too is only approximate. A finite barrier also weakens roughness scattering, because the level then varies roughly as $(L+2/\kappa)^{-2}$. For the 2.5 eV barrier above, this would raise the roughness mobility at 3 nm by a factor of about $1.16^6\simeq2.4$; the estimates below keep the hard-wall value.

Adding the inverse acoustic, polar and roughness mobilities gives a combined estimate of 95 cm²/Vs at 3 nm. This addition ignores the different energy dependences of the scattering rates, so the combined values and their change with thickness can be off by some tens of per cent. At such mobilities the level broadening $\hbar/\tau$ is close to $2kT$, so the golden-rule description of the total is itself only marginal. The acoustic part supplies 95/3025, or about 3%, of the total inverse mobility. From 3 to 6 nm the acoustic law doubles, while the added estimate rises by a factor of 1.5 to about 140 cm²/Vs. A one-subband solution of the Boltzmann equation with the same three mechanisms, keeping polar emission and the energy dependence of each rate, gives about 80 cm²/Vs at 3 nm and 150 cm²/Vs at 6 nm. The total then nearly doubles too, although acoustic scattering lowers it by only about 3% at either thickness. That rise is no sign of the acoustic law, since it comes mainly from weaker roughness and a smaller polar overlap $H$.

Beside real material, the mass and phonon values are ordinary for crystalline Ga₂O₃, whose bulk room-temperature mobility is roughly 200 cm²/Vs at best and is limited mainly by polar phonons. A 3 nm channel is far thinner than usual Ga₂O₃ power-device channels. The assumption that fails most severely is that acoustic phonons act alone: in this model, dropping it moves the mobility from about 3000 to about 100 cm²/Vs. Amorphous channels add disorder and trapping, and real films add charged impurities and surface-modified phonons, none of which is estimated here. A measured mobility proportional to thickness would therefore not by itself identify acoustic scattering. The numerical output lists the acoustic, polar, roughness and combined mobilities and the effect of higher subbands at five thicknesses; the other corrections are given at 3 nm only.

## Values computed for the example and the checks

```
Thickness L = 3.0 nm; temperature = 300 K
Mass = 0.28 m_e; deformation potential = 7.0 eV
Density = 5.9 g/cm3; sound speed = 6.8 km/s
Thermal energy kT = 25.85 meV
Integral psi^4, quadrature = 0.50000 1/nm
Integral psi^4, Fourier route = 0.50000 1/nm
L times integral psi^4: sine 1.5000, parabola 1.4286
L times cross integral, subbands 1 and 2 = 1.0000
Acoustic scattering time = 0.482 ps
Acoustic mobility = 3025 cm2/Vs
Acoustic mobility per thickness = 1008 cm2/Vs per nm
Phonon sum / formula rate at 3 nm = 1.0058
Phonon sum / formula rate at 6 nm = 1.0030
Phonon sum / formula rate at 12 nm = 1.0024
Thickness exponent from phonon sums = 1.0025
Bulk acoustic mobility = 8201 cm2/Vs
All-subband mobility at 200 nm = 8171 cm2/Vs
Subband energy E1 = 0.149 eV; E2-E1 = 0.448 eV
Population ratio of subbands 2 and 1 = 3.0e-08
Thickness where E2-E1 = 5 kT: 5.58 nm
Rms out-of-plane wavevector = 1.209 1/nm
Phonon energy there = 5.41 meV
Mobility factors relative to the ideal law at L:
  inelasticity estimate = 1.010
  screening at 1.0e+12 cm^-2 = 1.573
  barrier of 2.5 eV = 1.161
  gate field = 0.9993
  nonparabolic mass, gap 4.8 eV = 0.886
Barrier decay length = 0.239 nm; L+2/kappa = 3.477 nm
Gate field = 0.181 MV/cm; drop across film = 54.3 meV per electron
Polar phonon energy = 44 meV; dielectric constants = 3.6, 10.0
Roughness height = 0.2 nm; correlation length = 2.0 nm
Mobilities in cm2/Vs; last column is all-subband/linear acoustic ratio
L (nm)  acoustic   polar  roughness  combined  subband ratio
    2       2017    101.2       68.5      40.0        1.000
    3       3025    111.9      779.8      94.8        1.000
    4       4033    123.0     4381.4     116.2        1.000
    6       6050    146.4    49907.0     142.5        0.967
   10      10083    196.7  1069679.4     192.9        0.728
```
